# Ring-current energy and diamagnetism of the cyclopentadienyl anion: a program that tests the result

```python
"""
Result under test: in the London-Huckel model with three doubly filled levels,
the six pi electrons of the cyclopentadienyl anion have
    E(f) = 2 (1 + sqrt 5) beta cos(2 pi f / 5),   |f| <= 1/2,
relative to six site energies, and the response is diamagnetic (beta < 0).
The energy of the electron spins in the field is left out.  With it, a triplet
replaces the closed shell near |f| = 0.23 for the values used below.
f    : flux through the ring in units of h/e (field normal to the ring)
beta : resonance integral between neighbouring p_z orbitals
The electron has charge -e.  Matrices are built from a vector potential.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh

e, h, hbar = const.e, const.h, const.hbar
a0 = const.physical_constants["Bohr radius"][0]
GOLD = 2 * (1 + np.sqrt(5))

# regular pentagon of unit side, numbered counterclockwise
angles = 2 * np.pi * np.arange(5) / 5
corners = np.column_stack([np.cos(angles), np.sin(angles)])
corners /= np.linalg.norm(corners[1] - corners[0])
following = np.roll(corners, -1, axis=0)
unit_area = 0.5 * np.sum(corners[:, 0] * following[:, 1]
                         - corners[:, 1] * following[:, 0])
assert np.isclose(unit_area, 5 / (4 * np.tan(np.pi / 5)))


def ring(f, hop=-1.0, mix=0.5, origin=(0.0, 0.0)):
    """Ring matrix; mix and origin select the gauge of a uniform field."""
    b = 2 * np.pi * f / unit_area            # e B / hbar for unit side
    matrix = np.zeros((5, 5), complex)
    for j in range(5):
        k = (j + 1) % 5
        x, y = 0.5 * (corners[j] + corners[k]) - np.array(origin)
        potential = b * np.array([-(1 - mix) * y, mix * x])
        phase = -potential @ (corners[k] - corners[j])
        matrix[k, j] = hop * np.exp(1j * phase)
        matrix[j, k] = np.conj(matrix[k, j])
    return matrix


def filled(matrix, pairs=3, metric=None):
    return 2 * np.sum(eigh(matrix, metric, eigvals_only=True)[:pairs])


def london(f, hop=-1.0):
    return GOLD * hop * np.cos(2 * np.pi * f / 5)


# closed form, levels, range of validity and gauge invariance
assert sp.simplify(4 * (1 + 2 * sp.cos(2 * sp.pi / 5))
                   - 2 * (1 + sp.sqrt(5))) == 0
for f in np.linspace(-0.5, 0.5, 21):
    for mix, origin in [(0.5, (0, 0)), (0.0, (0.7, -1.3)), (0.8, (2, 1))]:
        matrix = ring(f, mix=mix, origin=origin)
        levels = np.sort([-2 * np.cos(2 * np.pi * (k + f) / 5)
                          for k in (-2, -1, 0, 1, 2)])
        assert np.allclose(np.linalg.eigvalsh(matrix), levels, atol=1e-11)
        assert abs(filled(matrix) - london(f)) < 1e-11
    assert filled(ring(f)) >= filled(ring(0)) - 1e-12
assert abs(filled(ring(0.7)) - london(-0.3)) < 1e-11
assert london(0.7) > filled(ring(0.7)) + 0.1
levels_half = np.linalg.eigvalsh(ring(0.5))
assert abs(levels_half[3] - levels_half[2]) < 1e-11

# four electrons, forced to pair: linear fall of the energy, a paramagnetic
# orbital response; a triplet lies lower at small field, so this is not the
# behaviour of the cation's ground state
small = 1e-4
slope_four = (filled(ring(small), 2) - filled(ring(0), 2)) / small
slope_formula = -4 * (2 * np.pi / 5) * np.sin(2 * np.pi / 5)
assert slope_four < 0 and abs(slope_four / slope_formula - 1) < 1e-3

# worked example: rough typical values
beta_eV, side_nm, field, temperature = -2.5, 0.140, 10.0, 400.0
side = side_nm * 1e-9
area = unit_area * side**2
flux_number = field * area * e / h
levels_eV = np.linalg.eigvalsh(ring(0, beta_eV))
gap = levels_eV[3] - levels_eV[2]
assert np.isclose(gap, np.sqrt(5) * abs(beta_eV))
rise = 2 * GOLD * abs(beta_eV) * np.sin(np.pi * flux_number / 5)**2
rise_direct = filled(ring(flux_number, beta_eV)) - filled(ring(0, beta_eV))
assert abs(rise_direct - rise) < 1e-12      # rounding of eigenvalues in eV


def bond_current(f):
    """Charge current from site 0 to site 1 by the continuity equation."""
    matrix = ring(f, beta_eV * e)
    orbitals = np.linalg.eigh(matrix)[1][:, :3]
    density = 2 * orbitals @ orbitals.conj().T
    return -e * 2 / hbar * np.imag(matrix[1, 0] * density[0, 1])


def formula_current(f):
    return (-(e / h) * GOLD * abs(beta_eV) * e * (2 * np.pi / 5)
            * np.sin(2 * np.pi * f / 5))


for f in (-0.3, 0.01, 0.2, 0.45):
    assert np.isclose(bond_current(f), formula_current(f), rtol=1e-8)
current = formula_current(flux_number)
assert current < 0

magnetizability = -GOLD * abs(beta_eV) * e * (e * area / (5 * hbar))**2
strong = 1000.0                             # tesla, for a clean difference
f_strong = strong * area * e / h
second = (filled(ring(f_strong, beta_eV)) + filled(ring(-f_strong, beta_eV))
          - 2 * filled(ring(0, beta_eV))) * e / strong**2
assert np.isclose(-second, magnetizability, rtol=1e-4)
molar_cgs = const.mu_0 * const.N_A * magnetizability * 1e6 / (4 * np.pi)

# real p_z orbitals (Slater exponent of carbon), lengths in Bohr radii
zeta = (6 - 2 * 0.85 - 3 * 0.35) / 2
bond = side / a0
axis = 0.2 * np.arange(-35, 36)
s, u, z = np.meshgrid(axis, axis, axis, indexing="ij")


def p_z(center):
    return z * np.exp(-zeta * np.sqrt((s - center)**2 + u**2 + z**2))


product = p_z(-bond / 2) * p_z(bond / 2)
norm = np.sum(p_z(0)**2)
overlap = np.sum(product) / norm
p = zeta * bond
assert abs(overlap - np.exp(-p) * (1 + p + 2*p**2/5 + p**3/15)) < 2e-3
first, next_one = bond * corners[0], bond * corners[1]
middle = (first + next_one) / 2
apothem = np.linalg.norm(middle)
along, outward = (next_one - first) / bond, middle / apothem
b_test = 0.05                               # e B a0^2 / hbar
difference = 0.5 * b_test * np.array([-(first - next_one)[1],
                                      (first - next_one)[0]])
projection = (difference @ middle + s * (difference @ along)
              + u * (difference @ outward))
dressed = np.sum(product * np.exp(-1j * projection)) / norm
assert abs(np.angle(dressed) + b_test * unit_area * bond**2 / 5) < 1e-9
width2 = np.sum(u**2 * product) / np.sum(product)
shrink = 1 - 0.5 * (b_test * bond / 2)**2 * width2
assert abs(abs(dressed) / overlap - shrink) < 2e-5
width_ratio = width2 / apothem**2


def moment(orbital):
    return np.sum((s**2 + u**2) * orbital**2) / np.sum(orbital**2)


radius = np.sqrt(s**2 + u**2 + z**2)
pi_moment = moment(p_z(0))
assert abs(pi_moment - 3 / zeta**2) < 2e-3
sigma_moment = 5 * (moment(radius * np.exp(-zeta * radius))
                    + 2 * moment(s * np.exp(-zeta * radius))
                    + moment(np.exp(-radius)))
langevin = -e**2 * a0**2 / (4 * const.m_e)
pi_local = langevin * 6 * pi_moment / magnetizability
sigma_local = langevin * sigma_moment / magnetizability

# many-electron pi model: three electrons of each spin, Ohno repulsion
U = 11.0
coulomb = e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
distance = side_nm * np.linalg.norm(corners[:, None] - corners[None], axis=2)
repulsion = U / np.sqrt(1 + (U * distance / coulomb)**2)
np.fill_diagonal(repulsion, 0)
sets = list(combinations(range(5), 3))
place = {members: n for n, members in enumerate(sets)}
occupation = np.array([[float(i in m) for i in range(5)] for m in sets])
charge = occupation[:, None] + occupation[None] - 1
interaction = (U * occupation @ occupation.T
               + 0.5 * np.einsum("abi,ij,abj->ab", charge, repulsion, charge))


def many_body(f):
    one = ring(f, beta_eV)
    moves = np.zeros((10, 10), complex)
    for members in sets:
        for j in members:
            for i in set(range(5)) - set(members):
                new = tuple(sorted((set(members) - {j}) | {i}))
                passed = sum(min(i, j) < q < max(i, j) for q in members)
                moves[place[new], place[members]] += (-1)**passed * one[i, j]
    unit = np.eye(10)
    return (np.kron(moves, unit) + np.kron(unit, moves)
            + np.diag(interaction.ravel()))


def determinant_energy(f):
    orbitals = np.linalg.eigh(ring(f, beta_eV))[1][:, :3]
    spin = np.array([np.linalg.det(orbitals[list(m)]) for m in sets])
    state = np.kron(spin, spin)
    return np.real(state.conj() @ many_body(f) @ state)


for f in (0.02, 0.2, 0.4):
    shift = determinant_energy(f) - determinant_energy(0)
    assert abs(shift - london(f, beta_eV) + london(0, beta_eV)) < 1e-9
f_probe = 0.02
london_shift = london(f_probe, beta_eV) - london(0, beta_eV)
ground = [np.linalg.eigvalsh(many_body(f))[0] for f in (0, f_probe)]
assert ground[0] < determinant_energy(0)
correlation_ratio = (ground[1] - ground[0]) / london_shift

# neighbour overlap and one shifted carbon
with_overlap = [filled(ring(f, beta_eV), metric=np.eye(5) + ring(f, overlap))
                for f in (0, f_probe)]
overlap_ratio = (with_overlap[1] - with_overlap[0]) / london_shift
site_shift = -0.5
shifted = [filled(ring(f, beta_eV) + np.diag([site_shift, 0, 0, 0, 0]))
           for f in (0, f_probe)]
site_ratio = (shifted[1] - shifted[0]) / london_shift
assert min(correlation_ratio, overlap_ratio, site_ratio) > 0

thermal = const.k * temperature / e
ring_radius = side * np.linalg.norm(corners[0])
self_flux = const.mu_0 * ring_radius * abs(current) / (field * area)
assert gap > 50 * thermal and self_flux < 1e-3

print(f"Resonance integral beta: {beta_eV:.2f} eV")
print(f"Bond length: {side_nm:.3f} nm")
print(f"Field normal to ring: {field:.1f} T")
print(f"Temperature: {temperature:.0f} K")
print(f"Coefficient 2(1+sqrt5): {GOLD:.5f}")
print(f"Ring area: {area * 1e18:.5f} nm^2")
print(f"Flux quantum h/e: {h / e * 1e18:.2f} T nm^2")
print(f"Flux number f: {flux_number:.4e}")
print(f"Field for f = 1/2: {0.5 * h / (e * area):.3e} T")
print("Levels at f=0 minus alpha:",
      " ".join(f"{value:.4f}" for value in levels_eV), "eV")
print(f"Gap at f=0: {gap:.4f} eV")
print(f"Pi energy at f=0 minus 6 alpha: {london(0, beta_eV):.4f} eV")
print(f"Energy rise at the field: {rise:.4e} eV")
print(f"Ring current at the field: {current * 1e9:.3f} nA")
print(f"Ring current per tesla: {current * 1e9 / field:.3f} nA/T")
print(f"London term of magnetizability, normal field: {magnetizability:.4e} J/T^2")
print(f"Same per mole, cgs: {molar_cgs * 1e6:.3f} x 1e-6 cm^3/mol")
print(f"Four paired electrons (not ground state), dE/df at f=0+: {slope_four * abs(beta_eV):.3f} eV")
print("Sizes of neglected effects")
print(f"Slater exponent of carbon: {zeta:.3f} per Bohr radius")
print(f"Neighbour p_z overlap: {overlap:.4f}")
print(f"On-site repulsion U: {U:.1f} eV")
print(f"Neighbour repulsion (Ohno): {repulsion[0, 1]:.3f} eV")
print(f"Response with correlation / London: {correlation_ratio:.4f}")
print(f"Response with nearest-neighbour overlap only / London: {overlap_ratio:.4f}")
print(f"Energy shift of one carbon: {site_shift:.2f} eV")
print(f"Response with shifted carbon / London: {site_ratio:.4f}")
print(f"Bond-width term / London: {width_ratio:.4f}")
print(f"Local pi diamagnetism / London: {pi_local:.4f}")
print(f"Local sigma estimate / London: {sigma_local:.2f}")
print(f"Thermal energy kT: {thermal:.5f} eV")
print(f"Gap / kT: {gap / thermal:.1f}")
print(f"Self-induced flux / applied flux (scale): {self_flux:.1e}")
print("verified")
```

Running it gives:

```
Resonance integral beta: -2.50 eV
Bond length: 0.140 nm
Field normal to ring: 10.0 T
Temperature: 400 K
Coefficient 2(1+sqrt5): 6.47214
Ring area: 0.03372 nm^2
Flux quantum h/e: 4135.67 T nm^2
Flux number f: 8.1538e-05
Field for f = 1/2: 6.132e+04 T
Levels at f=0 minus alpha: -5.0000 -1.5451 -1.5451 4.0451 4.0451 eV
Gap at f=0: 5.5902 eV
Pi energy at f=0 minus 6 alpha: -16.1803 eV
Energy rise at the field: 8.4937e-08 eV
Ring current at the field: -80.711 nA
Ring current per tesla: -8.071 nA/T
London term of magnetizability, normal field: -2.7217e-28 J/T^2
Same per mole, cgs: -16.390 x 1e-6 cm^3/mol
Four paired electrons (not ground state), dE/df at f=0+: -11.950 eV
Sizes of neglected effects
Slater exponent of carbon: 1.625 per Bohr radius
Neighbour p_z overlap: 0.2443
On-site repulsion U: 11.0 eV
Neighbour repulsion (Ohno): 7.513 eV
Response with correlation / London: 0.9713
Response with nearest-neighbour overlap only / London: 1.2838
Energy shift of one carbon: -0.50 eV
Response with shifted carbon / London: 0.9971
Bond-width term / London: 0.2290
Local pi diamagnetism / London: 0.4941
Local sigma estimate / London: 3.06
Thermal energy kT: 0.03447 eV
Gap / kT: 162.2
Self-induced flux / applied flux (scale): 3.6e-05
verified
```
